# Apparent permittivity of a 20 nm film with a dead layer: a program that tests the result

```python
"""
Result under test: a film of total thickness t, made of a bulk part (t - d) of
relative permittivity eps_b and a dead layer d of relative permittivity eps_d,
has the apparent permittivity
    eps_app = t / ((t - d)/eps_b + d/eps_d),   defined by C/A = eps0*eps_app/t.
Symbols: D displacement = plate charge per area, V voltage, P polarization,
beta cubic coefficient of the soft mode, lam screening length of an electrode,
eps_m background permittivity of an electrode. Lengths are in nm unless noted.
Material parameters are rough values typical of strontium titanate capacitors.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

eps0, q, kB = const.epsilon_0, const.e, const.k
nm = 1e-9
t, d, eps_b, eps_d = 20.0, 1.0, 300.0, 20.0
bias = 0.5                       # V


def series(t, d, eps_b, eps_d):
    return t / ((t - d) / eps_b + d / eps_d)


def solve_gauss(cells):
    """Solve div(eps grad phi) = 0 on square cells, periodic sideways.

    cells[i, k] is the permittivity of column i, row k; phi = 1 V at row 0
    and 0 V at the far plate. Returns apparent permittivity and potential.
    """
    nx, nz = cells.shape
    node = np.arange(nx * (nz + 1)).reshape(nx, nz + 1)
    vertical = 0.5 * (cells + np.roll(cells, 1, axis=0))
    sideways = 0.5 * (cells[:, :-1] + cells[:, 1:])
    a = np.concatenate([node[:, :-1].ravel(), node[:, 1:-1].ravel()])
    b = np.concatenate([node[:, 1:].ravel(),
                        np.roll(node, -1, axis=0)[:, 1:-1].ravel()])
    g = np.concatenate([vertical.ravel(), sideways.ravel()])
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    vals = np.concatenate([g, g, -g, -g])
    L = coo_matrix((vals, (rows, cols)), shape=(node.size, node.size)).tocsr()
    phi = np.zeros(node.size)
    phi[node[:, 0]] = 1.0
    free = node[:, 1:-1].ravel()
    phi[free] = spsolve(L[free][:, free].tocsc(), -(L @ phi)[free])
    charge = (L @ phi)[node[:, 0]].sum()
    return charge * nz / nx, phi.reshape(nx, nz + 1)


def flat_stack(layers, h=0.25):
    """layers: list of (thickness in nm, permittivity) from the first plate."""
    column = np.concatenate([np.full(round(w / h), e) for w, e in layers])
    return solve_gauss(np.tile(column, (4, 1)))


# ---- apparent permittivity, voltage share, place of the dead layer
term_b, term_d = (t - d) / eps_b, d / eps_d
eps_app = series(t, d, eps_b, eps_d)
share = term_d / (term_b + term_d)
numeric, phi = flat_stack([(d, eps_d), (t - d, eps_b)])
assert abs(numeric / eps_app - 1) < 1e-8
assert abs((1 - phi[0, round(d / 0.25)]) - share) < 1e-8
split, _ = flat_stack([(0.5, eps_d), (19, eps_b), (0.5, eps_d)])
buried, _ = flat_stack([(7, eps_b), (1, eps_d), (12, eps_b)])
assert abs(split / eps_app - 1) < 1e-8 and abs(buried / eps_app - 1) < 1e-8
mean_eps = ((t - d) * eps_b + d * eps_d) / t
assert abs(mean_eps / numeric - 1) > 0.5      # the plain mean fails

# ---- thickness dependence
t_half = d * (eps_b / eps_d - 1)
at_half, _ = flat_stack([(d, eps_d), (t_half - d, eps_b)])
assert abs(at_half / (eps_b / 2) - 1) < 1e-8
thick = np.array([10.0, 20.0, 40.0, 80.0])
eps_t = np.array([flat_stack([(d, eps_d), (x - d, eps_b)])[0] for x in thick])
assert np.allclose(eps_t, eps_b / (1 + t_half / thick), rtol=1e-8)
slope, intercept = np.polyfit(thick, thick / eps_t, 1)
excess = d * (1 / eps_d - 1 / eps_b)
assert abs(slope * eps_b - 1) < 1e-7 and abs(intercept / excess - 1) < 1e-7
d2 = 2.0
eps_d2 = 1 / (excess / d2 + 1 / eps_b)
twin = np.array([flat_stack([(d2, eps_d2), (x - d2, eps_b)])[0] for x in thick])
assert np.allclose(twin, eps_t, rtol=1e-8)

# ---- charge and fields at the bias, linear response
cap = eps0 * eps_app / (t * nm)               # F/m^2
D_lin = cap * bias
E_b, E_d = D_lin / (eps0 * eps_b), D_lin / (eps0 * eps_d)
assert abs(E_b * (t - d) * nm + E_d * d * nm - bias) < 1e-12
eps_silica = 3.9
eot = eps_silica * t / eps_app
E_break = 4e8                                 # V/m, rough
V_break = bias * E_break / E_d

# ---- soft-mode tuning by the bias
beta = 8e9                                    # V m^5/C^3, rough


def displacement(V):
    def field(P):
        return P / (eps0 * (eps_b - 1)) + beta * P**3

    def excess_voltage(P):
        D = eps0 * field(P) + P
        return field(P) * (t - d) * nm + D * d * nm / (eps0 * eps_d) - V
    P = brentq(excess_voltage, 0, 1, xtol=1e-15, rtol=1e-14)
    return eps0 * field(P) + P


D_bias = displacement(bias)
step = 1e-3
slope_DV = (displacement(bias + step) - displacement(bias - step)) / (2 * step)
eps_app_direct = slope_DV * t * nm / eps0
eps_b_bias = 1 / (1 / eps_b + 3 * eps0 * beta * D_bias**2)
eps_app_bias = series(t, d, eps_b_bias, eps_d)
# the formula sets P = D, an error of order 1/eps_b in the cubic term
assert abs(eps_app_bias / eps_app_direct - 1) < 3e-3

# ---- temperature of use, Curie-Weiss law anchored at 300 K
T, T_hot, T0 = 300.0, 358.0, 35.0
eps_b_hot = eps_b * (T - T0) / (T_hot - T0)
eps_app_hot = series(t, d, eps_b_hot, eps_d)

# ---- electrode screening: field penetrates both metals
lam, eps_m = 0.05, 5.0                        # rough
n_metal, n_film = 200, 80
width = np.concatenate([np.full(n_metal, 10 * lam / n_metal),
                        np.full(n_film, t / n_film),
                        np.full(n_metal, 10 * lam / n_metal)])
eps_cell = np.full(width.size, eps_m)
eps_cell[n_metal:n_metal + n_film] = eps_b
eps_cell[n_metal:n_metal + round(d * n_film / t)] = eps_d
A = np.zeros((width.size + 1, width.size + 1))
rhs = np.zeros(width.size + 1)
for j in range(width.size):
    g = eps_cell[j] / width[j]
    A[j, j] += g
    A[j + 1, j + 1] += g
    A[j, j + 1] -= g
    A[j + 1, j] -= g
    if j < n_metal or j >= n_metal + n_film:
        m = eps_m / lam**2 * width[j] / 2
        metal_potential = 1.0 if j < n_metal else 0.0
        for k in (j, j + 1):
            A[k, k] += m
            rhs[k] += m * metal_potential
for k, value in ((0, 1.0), (width.size, 0.0)):
    A[k, :] = 0
    A[k, k] = 1
    rhs[k] = value
pot = np.linalg.solve(A, rhs)
mid = n_metal + n_film // 2
screened_numeric = eps_cell[mid] * (pot[mid] - pot[mid + 1]) / width[mid] * t
eps_app_screen = t / (term_b + term_d + 2 * lam / eps_m)
assert abs(screened_numeric / eps_app_screen - 1) < 1e-3   # mesh error

# ---- uneven dead layer: 0.5 nm on half of the area, 1.5 nm on the other half
d_thin, d_thick, period = 0.5, 1.5, 40.0


def uneven(h):
    nx, nz = round(period / h), round(t / h)
    cells = np.full((nx, nz), eps_b)
    cells[:nx // 2, :round(d_thin / h)] = eps_d
    cells[nx // 2:, :round(d_thick / h)] = eps_d
    return solve_gauss(cells)[0]


coarse, eps_uneven = uneven(0.25), uneven(0.125)
columns = 0.5 * (series(t, d_thin, eps_b, eps_d)
                 + series(t, d_thick, eps_b, eps_d))
planes = t / (d_thin / eps_d + (d_thick - d_thin) / (0.5 * (eps_b + eps_d))
              + (t - d_thick) / eps_b)
assert abs(coarse / eps_uneven - 1) < 0.01
assert columns < eps_uneven < planes

# ---- tunnelling through the whole film; barrier energies in eV
barrier, mass = 1.0, 0.5 * const.m_e          # rough
phi_1 = barrier - share * bias
phi_2 = barrier - bias
kappa = np.sqrt(2 * mass * q) / const.hbar * nm          # 1/(nm sqrt(eV))
first = quad(lambda x: np.sqrt(barrier - share * bias * x / d), 0, d)[0]
second = quad(lambda x: np.sqrt(phi_1 - (phi_1 - phi_2) * x / (t - d)),
              0, t - d)[0]
exponent = 2 * kappa * (first + second)
closed = 2 * kappa * (2 / 3) * (
    d * (barrier**1.5 - phi_1**1.5) / (barrier - phi_1)
    + (t - d) * (phi_1**1.5 - phi_2**1.5) / (phi_1 - phi_2))
assert abs(exponent / closed - 1) < 1e-8

# ---- thermionic leakage, dead layer at the injecting plate and transparent
# The barrier is taken at the inner face of the dead layer. It peaks about
# 0.02 eV higher, near 2.2 nm from the plate, so the current is overstated
# about twofold.
eps_optical, frequency = 5.0, 1e4             # rough value; Hz
image = q / (16 * np.pi * eps0 * eps_optical * d * nm)   # eV at its inner face
richardson = 4 * np.pi * const.m_e * kB**2 * q / const.h**3


def leakage(V):
    height = barrier - share * V - image
    return richardson * T**2 * np.exp(-height * q / (kB * T))


J = leakage(bias)
conductance = J * share * q / (kB * T)
difference = (leakage(bias + 1e-5) - leakage(bias - 1e-5)) / 2e-5
assert abs(conductance / difference - 1) < 1e-5
loss = conductance / (2 * np.pi * frequency * cap)
assert loss < 0.01 and np.exp(-exponent) < 1e-20

print(f"film thickness {t:.0f} nm, dead layer {d:.0f} nm")
print(f"permittivity: bulk part {eps_b:.0f}, dead layer {eps_d:.0f}")
print(f"bulk term (t-d)/eps_b = {term_b:.5f} nm")
print(f"dead term d/eps_d = {term_d:.5f} nm")
print(f"sum of terms = {term_b + term_d:.5f} nm")
print(f"apparent permittivity, formula = {eps_app:.2f}")
print(f"apparent permittivity, field solution = {numeric:.2f}")
print(f"same, dead layer split over both faces = {split:.2f}")
print(f"same, dead layer buried in the film = {buried:.2f}")
print(f"thickness-weighted mean (wrong here) = {mean_eps:.1f}")
print(f"loss against bulk value = {100 * (1 - eps_app / eps_b):.1f} %")
print(f"half-value thickness = {t_half:.1f} nm")
print(f"field solution at that thickness = {at_half:.2f}")
for x, e in zip(thick, eps_t):
    print(f"apparent permittivity at {x:.0f} nm = {e:.1f}")
print(f"1/slope of t/eps_app against t = {1 / slope:.2f}")
print(f"intercept of t/eps_app = {intercept:.5f} nm")
print(f"equivalent dead layer: {d2:.0f} nm of permittivity {eps_d2:.2f}")
print(f"capacitance per area = {cap * 100:.2f} uF/cm2")
print(f"silica permittivity used = {eps_silica}")
print(f"equivalent oxide thickness = {eot:.3f} nm")
print(f"bias = {bias} V")
print(f"linear charge per area = {D_lin * 100:.2f} uC/cm2")
print(f"field in bulk part = {E_b / 1e8:.3f} MV/cm")
print(f"field in dead layer = {E_d / 1e8:.2f} MV/cm")
print(f"voltage share of dead layer = {100 * share:.1f} %")
print(f"voltage on dead layer = {share * bias:.3f} V")
print(f"rough breakdown field = {E_break / 1e8:.0f} MV/cm")
print(f"bias that brings dead layer to it, linear response = {V_break:.2f} V")
print(f"cubic coefficient beta = {beta:.1e} V m^5/C^3")
print(f"charge per area with tuning = {D_bias * 100:.2f} uC/cm2")
print(f"bulk permittivity at bias = {eps_b_bias:.1f}")
print(f"apparent at bias, formula = {eps_app_bias:.1f}")
print(f"apparent at bias, numerical slope = {eps_app_direct:.1f}")
print(f"temperatures: T = {T:.0f} K, hot {T_hot:.0f} K, T0 = {T0:.0f} K")
print(f"bulk permittivity when hot = {eps_b_hot:.1f}")
print(f"apparent permittivity when hot = {eps_app_hot:.1f}")
print(f"screening length {lam} nm, electrode permittivity {eps_m:.0f}")
print(f"apparent with screening, formula = {eps_app_screen:.1f}")
print(f"apparent with screening, solution = {screened_numeric:.1f}")
print(f"uneven layer {d_thin}/{d_thick} nm, period {period:.0f} nm")
print(f"uneven layer, field solution = {eps_uneven:.0f}")
print(f"uneven layer, column estimate = {columns:.1f}")
print(f"uneven layer, plane estimate = {planes:.1f}")
print(f"barrier {barrier} eV, tunnel mass {mass / const.m_e:.1f} m_e")
print(f"tunnelling exponent = {exponent:.0f}")
print(f"optical permittivity = {eps_optical:.0f}")
print(f"image lowering at inner face = {image:.3f} eV")
print(f"barrier at inner face = {barrier - share * bias - image:.3f} eV")
print(f"thermionic leakage = {J / 1e4:.0e} A/cm2")
print(f"test frequency = {frequency / 1e3:.0f} kHz")
print(f"leakage/capacitive small-signal current = {loss:.0e}")
print("done: every assertion held")
```

It prints:

```
film thickness 20 nm, dead layer 1 nm
permittivity: bulk part 300, dead layer 20
bulk term (t-d)/eps_b = 0.06333 nm
dead term d/eps_d = 0.05000 nm
sum of terms = 0.11333 nm
apparent permittivity, formula = 176.47
apparent permittivity, field solution = 176.47
same, dead layer split over both faces = 176.47
same, dead layer buried in the film = 176.47
thickness-weighted mean (wrong here) = 286.0
loss against bulk value = 41.2 %
half-value thickness = 14.0 nm
field solution at that thickness = 150.00
apparent permittivity at 10 nm = 125.0
apparent permittivity at 20 nm = 176.5
apparent permittivity at 40 nm = 222.2
apparent permittivity at 80 nm = 255.3
1/slope of t/eps_app against t = 300.00
intercept of t/eps_app = 0.04667 nm
equivalent dead layer: 2 nm of permittivity 37.50
capacitance per area = 7.81 uF/cm2
silica permittivity used = 3.9
equivalent oxide thickness = 0.442 nm
bias = 0.5 V
linear charge per area = 3.91 uC/cm2
field in bulk part = 0.147 MV/cm
field in dead layer = 2.21 MV/cm
voltage share of dead layer = 44.1 %
voltage on dead layer = 0.221 V
rough breakdown field = 4 MV/cm
bias that brings dead layer to it, linear response = 0.91 V
cubic coefficient beta = 8.0e+09 V m^5/C^3
charge per area with tuning = 3.84 uC/cm2
bulk permittivity at bias = 274.2
apparent at bias, formula = 167.7
apparent at bias, numerical slope = 167.8
temperatures: T = 300 K, hot 358 K, T0 = 35 K
bulk permittivity when hot = 246.1
apparent permittivity when hot = 157.2
screening length 0.05 nm, electrode permittivity 5
apparent with screening, formula = 150.0
apparent with screening, solution = 150.0
uneven layer 0.5/1.5 nm, period 40 nm
uneven layer, field solution = 191
uneven layer, column estimate = 184.3
uneven layer, plane estimate = 215.2
barrier 1.0 eV, tunnel mass 0.5 m_e
tunnelling exponent = 117
optical permittivity = 5
image lowering at inner face = 0.072 eV
barrier at inner face = 0.707 eV
thermionic leakage = 1e-05 A/cm2
test frequency = 10 kHz
leakage/capacitive small-signal current = 5e-04
done: every assertion held
```
